# Why Quantum Wires Fall Short of the Hicks–Dresselhaus Gain: verification in Python

```python
# RESULT UNDER TEST
# Parallel quantum wires (width a, barrier b, pitch p=a+b) against bulk,
# for uncoupled wires with a single active subband each:
#   equal constant mean free path: power-factor gain = (P1/P3)*(lam/p)^2
#   short-range scattering:        power-factor gain = 3*A/p^2
# lam = h/sqrt(2 pi m k T); P_d = max over Fermi level of L1^2/L0;
# L_j = integral of M(eps)*(eps-eta)^j*(-df/deps); eps, eta in units of kT
# from the band edge; M = eps^((d-1)/2) is the mode count per lam^(d-1) in
# d dimensions, apart from a constant factor 2/sqrt(pi) in d = 2;
# A = 1/integral |psi|^4 is the participation area of the wire ground state.
# A step-like M (one 1D subband) is the best channel with 0 <= M <= 1.
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize, minimize_scalar
from scipy.special import expit
from scipy.integrate import quad
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh, spsolve

rng = np.random.default_rng(7)

# ---------- model parameters (rough, InGaAs wires in InAlAs) ----------
T = 300.0
mass, mass_barrier, mass_hole = 0.043, 0.075, 0.45   # electron masses
V0, gap = 0.50, 0.74                               # eV
a, b = 8.0, 5.0                                    # nm
mfp = 150.0                                        # nm
kap_w, kap_b = 5.0, 3.0                            # W/(m K)
kT = sc.k * T / sc.e                               # eV
lam = sc.h / np.sqrt(2*np.pi*mass*sc.m_e*sc.k*T) * 1e9   # nm
h2m = sc.hbar**2 / (2*sc.m_e) / sc.e * 1e18        # eV nm^2
G0 = 2 * sc.e**2 / sc.h
p = a + b
fill = (a / p)**2

# ---------- Landauer moments ----------
node, wt = np.polynomial.legendre.leggauss(400)
t = 4.5 * (node + 1)
eps = t**2
deps = 4.5 * wt * 2 * t


def moments(eta, channel):
    x = eps - eta
    w = channel(eps) * expit(x) * expit(-x) * deps
    return np.sum(w), np.sum(w*x), np.sum(w*x*x)


def power(s):
    return lambda e: e**s


def best(channel):
    def negative(eta):
        l0, l1, _ = moments(eta, channel)
        return -l1**2 / l0
    r = minimize_scalar(negative, bounds=(-5, 6), method="bounded",
                        options={"xatol": 1e-9})
    l0, l1, _ = moments(r.x, channel)
    return r.x, -r.fun, l1 / l0


opt = {d: best(power((d - 1) / 2)) for d in (1, 2, 3)}
P1, P3 = opt[1][1], opt[3][1]
assert abs(opt[1][2] + 2*opt[1][0]) < 1e-4   # step sits at half the Seebeck
l0, l1, l2 = moments(20.0, power(0))
assert abs((l2 - l1**2/l0)/l0 - np.pi**2/3) < 1e-4   # metallic Lorenz number

# best bounded channel found by free numerical optimisation of its shape
xg = np.arange(-10, 18, 0.2) + 0.1
wg = expit(xg) * expit(-xg) * 0.2


def shape_loss(M):
    return -np.sum(M*xg*wg)**2 / np.sum(M*wg)


start = 0.3 + 0.3*(xg > 0) + 0.1*rng.random(len(xg))
free = minimize(shape_loss, start, method="L-BFGS-B",
                bounds=[(0, 1)]*len(xg),
                options={"maxfun": 200000, "maxiter": 500})
assert abs(-free.fun/P1 - 1) < 0.01

# bulk mode density by counting transverse plane waves in a large box
box = 80 * lam
n = np.arange(-300, 301)
k1 = 2*np.pi*n/box
energy = h2m/mass * (k1[:, None]**2 + k1[None, :]**2) / kT
for e in (1.0, 3.0):
    assert abs(np.sum(energy < e) / box**2 * lam**2 / e - 1) < 0.01

# constant relaxation time: compare with carrier densities
eta = 0.4
dens1 = quad(lambda u: 2*expit(eta - u*u), 0, 9)[0] / np.sqrt(np.pi)
dens3 = quad(lambda u: 2*u*u*expit(eta - u*u), 0, 9)[0] / (np.sqrt(np.pi)/2)
ratio = 1.5*moments(eta, power(0.5))[0] / moments(eta, power(1.5))[0]
assert abs(ratio*dens3/dens1 - 1) < 1e-6
tau1, tau3 = best(power(0.5)), best(power(1.5))

# ---------- many subbands ----------
etas = np.linspace(-3, 4, 141)


def best_steps(levels, weights):
    x = levels[:, None] - etas[None, :]
    f = expit(-x)
    s0 = weights @ f
    s1 = weights @ (x*f + np.logaddexp(0, -x))
    return np.max(s1**2 / s0)


def hardwall_gain(r):
    unit = h2m/mass * np.pi**2 / (r*lam)**2 / kT
    q = np.arange(1, int(np.sqrt(45/unit)) + 3)
    lev = (unit*(q[:, None]**2 + q[None, :]**2 - 2)).ravel()
    lev = lev[lev < 45]
    return best_steps(lev, np.ones(len(lev))) / r**2 / P3


assert abs(hardwall_gain(0.3) * 0.3**2 * P3 / P1 - 1) < 0.002
surface = best(lambda e: np.maximum(e - np.sqrt(4*e/np.pi)/12, 0))[1] / P3
assert abs(hardwall_gain(12.0) / surface - 1) < 0.01
widths = np.arange(0.4, 4.01, 0.05)
curve = np.array([hardwall_gain(r) for r in widths])
low = np.argmin(curve)
assert curve[low] < 1

# ---------- wire superlattice with finite barriers ----------
NG = 6
gi = np.arange(-NG, NG + 1)


def superlattice(aw, bw, fx=0.0, fy=0.0, V=V0, mb=mass, vectors=False):
    # fx, fy: transverse Bloch vector in units of pi/pitch
    pp = aw + bw
    one = aw/pp * np.sinc((gi[:, None] - gi[None, :])*aw/pp)
    inside = np.kron(one, one)
    unit = np.eye(len(inside))
    qx = np.repeat(2*np.pi*gi/pp + fx*np.pi/pp, len(gi))
    qy = np.tile(2*np.pi*gi/pp + fy*np.pi/pp, len(gi))
    inv_mass = unit/mb + (1/mass - 1/mb)*inside
    H = h2m*(np.outer(qx, qx) + np.outer(qy, qy))*inv_mass
    H = H + V*(unit - inside)
    return np.linalg.eigh(H) if vectors else np.linalg.eigvalsh(H)


def superlattice_gain(aw, bw, V=V0, mesh=6):
    lev, wts = [], []
    for i in range(mesh):
        for j in range(i + 1):
            ev = superlattice(aw, bw, (i+.5)/mesh, (j+.5)/mesh, V)[:16]
            lev.append(ev)
            wts.append(np.full(16, (1 if i == j else 2)/mesh**2))
    lev = np.concatenate(lev)
    lev = (lev - lev.min()) / kT
    return best_steps(lev, np.concatenate(wts)) * (lam/(aw+bw))**2 / P3


def step_gain(pitch):
    return P1/P3 * (lam/pitch)**2


assert abs(superlattice_gain(6.0, 4.0, V=0.0) - 1) < 0.015   # bulk returns
assert abs(superlattice_gain(8.0, 8.0)/step_gain(16.0) - 1) < 0.03

ev, vec = superlattice(a, b, vectors=True)
ng = 52
h = p / ng
lap = sp.diags([2*np.ones(ng), -np.ones(ng-1), -np.ones(ng-1), [-1], [-1]],
               [0, 1, -1, ng-1, 1-ng]) / h**2
mask = np.arange(ng) < round(a/h)
pot = V0*(1 - np.outer(mask, mask).astype(float)).ravel()
Hfd = h2m/mass*(sp.kron(lap, sp.eye(ng)) + sp.kron(sp.eye(ng), lap))
Hfd = (Hfd + sp.diags(pot)).tocsc()
fd = np.sort(eigsh(Hfd, k=3, sigma=0, return_eigenvectors=False))
assert np.allclose(fd[:2], ev[:2], rtol=0.015)

grid = (np.arange(96) + 0.5)*p/96
wave = np.exp(2j*np.pi*np.outer(grid, gi)/p)
psi = wave @ vec[:, 0].reshape(len(gi), len(gi)) @ wave.T / p
cell = (p/96)**2
assert abs(np.sum(abs(psi)**2)*cell - 1) < 1e-8
area = 1 / (np.sum(abs(psi)**4)*cell)


def band_width(aw, bw, mb=mass):
    return superlattice(aw, bw, 1, 1, mb=mb)[0] - superlattice(aw, bw, mb=mb)[0]


# ---------- short-range scattering ----------
# exact reflection by random delta scatterers, hbar = m = 1:
# for lengths far below the mean free path (no localisation),
# mean reflection = length/mean free path, mean free path = k^2/noise
count, samples, spacing = 200, 20000, 0.7
sigma = np.sqrt(0.02/count)
for k in (1.0, 2.0):
    u = np.zeros(samples, complex)
    v = np.ones(samples, complex)
    for _ in range(count):
        beta = sigma*rng.standard_normal(samples)/k
        u, v = u*(1-1j*beta) + v*1j*beta, -u*1j*beta + v*(1+1j*beta)
        u, v = u*np.exp(1j*k*spacing), v*np.exp(-1j*k*spacing)
    assert abs(np.mean(abs(u/v)**2) / (count*sigma**2/k**2) - 1) < 0.05


# transport distribution from explicit state sums, rate = 2 pi * density
def state_sum(d, E):
    kk = np.linspace(-2.1, 2.1, {1: 20001, 2: 801, 3: 91}[d])
    axes = np.meshgrid(*([kk]*d), indexing="ij", sparse=True)
    ek = sum(q*q for q in axes)/2
    delta = np.exp(-(ek - E)**2/(2*0.05**2))
    rate = 2*np.pi*np.sum(delta)
    return np.sum(delta*axes[0]**2)/rate


for d in (1, 2, 3):
    assert abs(state_sum(d, 1.6)/state_sum(d, 0.8) - 2) < 0.03
overlap = quad(lambda y: (2*np.sin(np.pi*y)**2)**2, 0, 1)[0]**2
packed_short = state_sum(1, 0.8)/overlap/state_sum(3, 0.8)
assert abs(packed_short - 4/3) < 0.02
short_gain = 3*area/p**2

# ---------- heat flow along the wires: 3D finite-volume solution ----------
nc, nl = 13, 4
ins = np.arange(nc) < 8
cond = np.where(np.outer(ins, ins), kap_w, kap_b)
idx = np.arange(nl*nc*nc).reshape(nl, nc, nc)
K = sp.lil_matrix((idx.size, idx.size))
rhs = np.zeros(idx.size)


def link(i, j, g):
    K[i, i] += g
    K[j, j] += g
    K[i, j] -= g
    K[j, i] -= g


for z in range(nl):
    for i in range(nc):
        for j in range(nc):
            c = cond[i, j]
            for i2, j2 in (((i+1) % nc, j), (i, (j+1) % nc)):
                c2 = cond[i2, j2]
                link(idx[z, i, j], idx[z, i2, j2], 2*c*c2/(c+c2))
            if z < nl-1:
                link(idx[z, i, j], idx[z+1, i, j], c)
            if z in (0, nl-1):
                K[idx[z, i, j], idx[z, i, j]] += 2*c
            if z == 0:
                rhs[idx[z, i, j]] += 2*c
temp = spsolve(K.tocsc(), rhs).reshape(nl, nc, nc)
kap_num = np.sum(2*cond*(1 - temp[0]))*nl/nc**2
kap_mix = fill*kap_w + (1-fill)*kap_b
assert abs(kap_num/kap_mix - 1) < 1e-8

# ---------- power factor and ZT ----------
scale = G0*(sc.k/sc.e)**2*mfp*1e-9/(lam*1e-9)**2   # W/(m K^2) per unit P


def zt(channel, density, kap):
    def negative(eta):
        m0, m1, m2 = moments(eta, channel)
        pf = scale*density*m1**2/m0
        ke = T*scale*density*(m2 - m1**2/m0)
        return -pf*T/(kap + ke)
    return -minimize_scalar(negative, bounds=(-5, 6), method="bounded").fun


zt_bulk = zt(power(1), 1.0, kap_w)
zt_packed = zt(power(0), (lam/a)**2, kap_w)
zt_array = zt(power(0), (lam/p)**2, kap_mix)
zt_vacuum = zt(power(0), (lam/p)**2, fill*kap_w)
zt_short = zt(power(1), short_gain, kap_mix)
assert abs(zt_vacuum/zt_packed - 1) < 1e-6 and zt_array < zt_packed

scan = [(superlattice_gain(x, y), x, y)
        for x in (4.0, 5.0, 6.0, 8.0, 10.0)
        for y in (1.0, 2.0, 3.0, 4.0, 5.0, 6.0)]
top = max(scan)
assert top[0] < step_gain(top[1])/2

alpha = (1-mass)**2/gap
nonpar = best(lambda e: e*(1 + alpha*kT*e))[1]/P3
eta3 = opt[3][0]
minority = (mass_hole/mass*np.exp(-gap/kT - eta3)
            / moments(eta3, power(1))[0])
shift = superlattice(a, b)[0] - superlattice(a+0.3, b-0.3)[0]

# ---------- output ----------
print(f"Inputs: T {T:.0f} K, kT {kT*1e3:.2f} meV, mass {mass} m_e")
print(f"Inputs: barrier {V0} eV, gap {gap} eV, a {a} nm, b {b} nm")
print(f"Inputs: mfp {mfp} nm, kappa wire {kap_w}, barrier {kap_b} W/(m K)")
print(f"Thermal wavelength lam: {lam:.2f} nm")
print(f"Bulk mobility implied, nondegenerate: "
      f"{sc.e*mfp*lam*1e-18/sc.h*1e4:.0f} cm2/Vs")
for d in (1, 2, 3):
    print(f"{d}D optimum: eta {opt[d][0]:.3f}, P {opt[d][1]:.4f}, "
          f"S {opt[d][2]:.4f} k/e = {opt[d][2]*sc.k/sc.e*1e6:.1f} uV/K")
print(f"Per active mode, 1D/3D: {(opt[1][2]/opt[3][2])**2:.3f}")
print(f"Per active mode, 1D/2D: {(opt[1][2]/opt[2][2])**2:.3f}")
print(f"Best free channel shape / 1D step: {-free.fun/P1:.4f}")
print(f"P1/P3: {P1/P3:.4f}")
print(f"Break-even pitch: {lam*np.sqrt(P1/P3):.2f} nm")
print(f"Break-even pitch at 600 K: {lam*np.sqrt(P1/P3/2):.2f} nm")
print(f"Constant tau: per-mode S^2 ratio 1D/3D {(tau1[2]/tau3[2])**2:.3f}")
print(f"Constant tau: array gain {1.5*tau1[1]/tau3[1]*(lam/p)**2:.3f}")
for r in (0.5, 1.0, 2.0, 4.0, 12.0):
    print(f"Hard-wall packed gain at a/lam {r}: {hardwall_gain(r):.3f}")
print(f"Lowest hard-wall gain: {curve[low]:.3f} at a/lam {widths[low]:.2f}")
print(f"Fill factor: {fill:.4f}")
print(f"Gain, packed without barriers: {step_gain(a):.3f}")
print(f"Gain, isolated wires with barriers: {step_gain(p):.3f}")
print(f"Gain, full superlattice: {superlattice_gain(a, b):.3f}")
for y in (1.0, 2.0, 3.0, 5.0):
    print(f"a 8 nm, b {y} nm: miniband {band_width(a, y)*1e3:.1f} meV, "
          f"isolated {step_gain(a+y):.3f}, full {superlattice_gain(a, y):.3f}")
print(f"Best full gain in scan: {top[0]:.3f} at a {top[1]}, b {top[2]} nm")
print(f"Packed estimate at that a: {step_gain(top[1]):.3f}")
print(f"Miniband width there: {band_width(top[1], top[2])*1e3:.1f} meV")
print(f"Participation area: {area:.2f} nm2")
print(f"Short-range: one-subband packed hard-wall gain {packed_short:.4f}")
print(f"Short-range: one-subband array gain {short_gain:.3f}")
print(f"Short-range: wire/bulk mfp at eps=1: {3*area/lam**2:.3f}")
print(f"Bulk power factor: {scale*P3*1e3:.3f} mW/(m K2)")
print(f"Array power factor: {scale*P3*step_gain(p)*1e3:.3f} mW/(m K2)")
print(f"Array lattice conductivity: {kap_mix:.3f} W/(m K)")
print(f"ZT bulk: {zt_bulk:.4f}")
print(f"ZT packed wires, no barriers: {zt_packed:.4f}")
print(f"ZT array, conducting barriers: {zt_array:.4f}")
print(f"ZT array, barriers without heat flow: {zt_vacuum:.4f}")
print(f"ZT array, short-range scattering: {zt_short:.4f}")
print(f"Ground level {ev[0]*1e3:.1f} meV, next {(ev[1]-ev[0])*1e3:.1f} meV up")
print(f"Miniband with barrier mass {mass_barrier}: "
      f"{band_width(a, b, mass_barrier)*1e3:.2f} meV")
print(f"Level shift for 0.3 nm wider wire: {shift*1e3:.2f} meV")
print(f"Bulk P factor from nonparabolicity: {nonpar:.3f}")
print(f"Minority/majority conductance, bulk: {minority:.1e}")
print("finished without a failed check")
```

Running it gives:

```
Inputs: T 300 K, kT 25.85 meV, mass 0.043 m_e
Inputs: barrier 0.5 eV, gap 0.74 eV, a 8.0 nm, b 5.0 nm
Inputs: mfp 150.0 nm, kappa wire 5.0, barrier 3.0 W/(m K)
Thermal wavelength lam: 20.75 nm
Bulk mobility implied, nondegenerate: 7527 cm2/Vs
1D optimum: eta -1.145, P 1.2654, S 2.2891 k/e = 197.3 uV/K
2D optimum: eta -0.366, P 1.9662, S 2.1630 k/e = 186.4 uV/K
3D optimum: eta 0.668, P 4.0603, S 1.9372 k/e = 166.9 uV/K
Per active mode, 1D/3D: 1.396
Per active mode, 1D/2D: 1.120
Best free channel shape / 1D step: 0.9972
P1/P3: 0.3116
Break-even pitch: 11.59 nm
Break-even pitch at 600 K: 8.19 nm
Constant tau: per-mode S^2 ratio 1D/3D 2.059
Constant tau: array gain 0.698
Hard-wall packed gain at a/lam 0.5: 1.249
Hard-wall packed gain at a/lam 1.0: 0.672
Hard-wall packed gain at a/lam 2.0: 0.812
Hard-wall packed gain at a/lam 4.0: 0.899
Hard-wall packed gain at a/lam 12.0: 0.965
Lowest hard-wall gain: 0.635 at a/lam 0.85
Fill factor: 0.3787
Gain, packed without barriers: 2.097
Gain, isolated wires with barriers: 0.794
Gain, full superlattice: 0.798
a 8 nm, b 1.0 nm: miniband 138.4 meV, isolated 1.657, full 1.129
a 8 nm, b 2.0 nm: miniband 71.0 meV, isolated 1.342, full 1.181
a 8 nm, b 3.0 nm: miniband 36.6 meV, isolated 1.109, full 1.075
a 8 nm, b 5.0 nm: miniband 9.8 meV, isolated 0.794, full 0.798
Best full gain in scan: 1.557 at a 4.0, b 4.0 nm
Packed estimate at that a: 8.389
Miniband width there: 104.7 meV
Participation area: 58.37 nm2
Short-range: one-subband packed hard-wall gain 1.3281
Short-range: one-subband array gain 1.036
Short-range: wire/bulk mfp at eps=1: 0.407
Bulk power factor: 0.814 mW/(m K2)
Array power factor: 0.646 mW/(m K2)
Array lattice conductivity: 3.757 W/(m K)
ZT bulk: 0.0475
ZT packed wires, no barriers: 0.1002
ZT array, conducting barriers: 0.0510
ZT array, barriers without heat flow: 0.1002
ZT array, short-range scattering: 0.0648
Ground level 145.8 meV, next 227.6 meV up
Miniband with barrier mass 0.075: 3.21 meV
Level shift for 0.3 nm wider wire: 8.35 meV
Bulk P factor from nonparabolicity: 1.165
Minority/majority conductance, bulk: 1.8e-12
finished without a failed check
```
